# Debugging a numerical check: Density of States of a Two-Dimensional Gas with Rashba Coupling

```python
"""Density of states (DOS) of a two-dimensional gas with linear Rashba coupling.

H = a k^2 + alpha (k_y sigma_x - k_x sigma_y),  a = hbar^2/(2m), alpha > 0.
k_R = alpha/(2a), E_R = alpha^2/(4a), D0 = 1/(2 pi a) = m/(pi hbar^2).
Energy E is measured from the band crossing at k = 0.  Result under test:
  D = D0 sqrt(E_R/(E+E_R))  for -E_R < E < 0,     D = D0  for E > 0.
Reduced units in the mesh tests: a = 1, alpha = 2, so k_R = E_R = 1.
Device example: GaN electron gas with rough typical parameters (eV, nm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros


def radii(energy, a, alpha, sign):
    """Positive real solutions k of a k^2 + sign*alpha*k = energy."""
    roots = np.roots([a, sign * alpha, -energy])
    return sorted(float(r.real) for r in roots
                  if np.isreal(r) and r.real > 0)


def dos_from_roots(energy, a, alpha):
    """DOS from its definition: sum of k/(2 pi |dE/dk|) over contours."""
    return sum(k / (2 * np.pi * abs(2 * a * k + s * alpha))
               for s in (1, -1) for k in radii(energy, a, alpha, s))


def branch_formula(energy, upper):
    """Derived DOS of one branch in reduced units."""
    d0 = 1 / (2 * np.pi)
    edge = 1 / np.sqrt(energy + 1)
    if energy < 0:
        return 0.0 if upper else d0 * edge
    return 0.5 * d0 * (1 - edge if upper else 1 + edge)


# ---- Mesh diagonalization and state counting in reduced units ----
points, half_width = 1000, 3.2
step = 2 * half_width / points
axis = -half_width + step * np.arange(points)
kx, ky = np.meshgrid(axis + 0.31 * step, axis + 0.77 * step)
kx, ky = kx.ravel(), ky.ravel()
ham = np.zeros((kx.size, 2, 2), dtype=complex)
ham[:, 0, 0] = ham[:, 1, 1] = kx**2 + ky**2
ham[:, 0, 1] = 2 * (ky + 1j * kx)
ham[:, 1, 0] = 2 * (ky - 1j * kx)
levels = np.linalg.eigvalsh(ham)
k_abs = np.hypot(kx, ky)
assert np.allclose(levels[:, 0], k_abs**2 - 2 * k_abs, atol=1e-10)
assert np.allclose(levels[:, 1], k_abs**2 + 2 * k_abs, atol=1e-10)
assert -1 - 1e-10 < levels.min() < -1 + 1e-4
cell = step**2 / (4 * np.pi**2)

# Tolerance 1.5 %: mesh points cut by the circular contours.
worst = 0.0
for low, high in ((-0.9, -0.7), (-0.5, -0.3), (0.5, 0.7), (2.0, 2.2)):
    for band in (0, 1):
        inside = (levels[:, band] > low) & (levels[:, band] < high)
        counted = inside.sum() * cell
        expected = quad(branch_formula, low, high, args=(band == 1,))[0]
        if expected == 0:
            assert counted == 0
        else:
            worst = max(worst, abs(counted / expected - 1))
assert worst < 0.015

filled = {e: (levels < -1 + e).sum() * cell for e in (0.04, 0.16, 1.0)}
fill_ratio = filled[0.16] / filled[0.04]
assert abs(fill_ratio - 2) < 0.02
for above_bottom, counted in filled.items():
    assert abs(counted / (np.sqrt(above_bottom) / np.pi) - 1) < 0.01

# ---- Kink at the crossing, constant total above it ----
d0_red = 1 / (2 * np.pi)
h = 1e-4
slope_left = (dos_from_roots(-h, 1, 2) - dos_from_roots(-2 * h, 1, 2)) / h
slope_right = (dos_from_roots(2 * h, 1, 2) - dos_from_roots(h, 1, 2)) / h
slope_left, slope_right = slope_left / d0_red, slope_right / d0_red
assert abs(slope_left - 0.5) < 1e-3 and abs(slope_right) < 1e-6
for e in (0.01, 0.3, 5.0, 80.0):
    assert abs(dos_from_roots(e, 1, 2) / d0_red - 1) < 1e-9

# ---- GaN electron gas, rough typical inputs ----
mass_ratio = 0.2
alpha = 1.0e-3            # eV nm
density = 0.1             # nm^-2
gap = 3.4                 # eV
eps_r = 10.0
gamma_cubic = 3.0e-4      # eV nm^3
mobilities = {"300 K": 1500.0, "cold": 10000.0}   # cm2/Vs
mass = mass_ratio * const.m_e
a = const.hbar**2 / (2 * mass) / const.e * 1e18   # eV nm^2
k_r, e_r, d0 = alpha / (2 * a), alpha**2 / (4 * a), 1 / (2 * np.pi * a)
n_cross = k_r**2 / np.pi
e_fermi = density / d0 - 2 * e_r
k_up = radii(e_fermi, a, alpha, 1)[0]
k_low = radii(e_fermi, a, alpha, -1)[0]
assert abs((k_up**2 + k_low**2) / (4 * np.pi) / density - 1) < 1e-9
k_mean = 0.5 * (k_up + k_low)
splitting = 2 * alpha * k_mean
thermal = const.k * 300 / const.e

print("INPUTS (rough typical GaN values)")
print(f"mass = {mass_ratio} m_e; alpha = {alpha*1e3:.2f} meV nm")
print(f"sheet density = {density*1e14:.2e} cm^-2")
print(f"gap = {gap} eV; relative permittivity = {eps_r}")
print(f"cubic spin coefficient = {gamma_cubic*1e3:.2f} meV nm^3")
print("MESH TESTS")
print(f"largest window-count error = {100*worst:.3f} %")
print(f"filling ratio for 4x energy above bottom = {fill_ratio:.4f}")
print(f"slope of D/D0 per E_R: below {slope_left:.4f}, "
      f"above {abs(slope_right):.4f}")
print("RASHBA SCALES")
print(f"hbar^2/(2m) = {a:.5f} eV nm^2")
print(f"k_R = {k_r:.5e} nm^-1")
print(f"E_R = {e_r*1e6:.4f} micro-eV")
print(f"D0 = {d0*1e14:.4e} eV^-1 cm^-2")
print(f"density at crossing n_c = {n_cross*1e14:.4e} cm^-2")
print("DOS FROM CONTOUR RADII")
for ratio in (-0.99, -0.75, -0.5, 3.0):
    value = dos_from_roots(ratio * e_r, a, alpha) / d0
    exact = 1.0 if ratio > 0 else 1 / np.sqrt(1 + ratio)
    assert abs(value / exact - 1) < 1e-8
    print(f"E/E_R = {ratio:5.2f}: D/D0 = {value:.4f}")
inner, outer = radii(-0.75 * e_r, a, alpha, -1)
print(f"radii at E/E_R = -0.75: {inner/k_r:.4f}, {outer/k_r:.4f} k_R")
shares = []
for s in (1, -1):
    k = radii(3 * e_r, a, alpha, s)[0]
    shares.append(k / (2 * np.pi * (2 * a * k + s * alpha)) / d0)
print(f"branch D/D0 at E/E_R = 3: upper {shares[0]:.4f}, "
      f"lower {shares[1]:.4f}")
print("OPERATING POINT (zero temperature, one subband assumed)")
print(f"Fermi energy above crossing = {e_fermi*1e3:.3f} meV")
print(f"Fermi radii: upper {k_up:.5f}, lower {k_low:.5f} nm^-1")
print(f"spin splitting at mean radius = {splitting*1e3:.4f} meV")
print(f"branch density difference / total = "
      f"{100*(k_low**2-k_up**2)/(k_low**2+k_up**2):.4f} %")

# ---- Thermal and lifetime smearing ----
print("SMEARING")
print(f"kT at 300 K = {thermal*1e3:.3f} meV; kT/E_R = {thermal/e_r:.3e}")
print(f"temperature where kT = E_R: {e_r*const.e/const.k*1e3:.3f} mK")
for label, mobility in mobilities.items():
    lifetime = mass * mobility * 1e-4 / const.e
    width = const.hbar / (2 * lifetime) / const.e   # half width if edge states had the transport lifetime

    def excess_integrand(u):
        # E + E_R = E_R u^2 removes the edge singularity.
        extra = dos_from_roots(e_r * (u * u - 1), a, alpha) / d0 - 1
        lorentz = width / np.pi / ((e_r * u * u)**2 + width**2)
        return extra * 2 * e_r * u * lorentz

    excess = quad(excess_integrand, 0, 1)[0]
    assert abs(excess / (e_r / (np.pi * width)) - 1) < 1e-3
    alpha_needed = np.sqrt(4 * a * width)
    print(f"{label}: mobility {mobility:.0f} cm2/Vs, "
          f"lifetime {lifetime*1e12:.4f} ps")
    print(f"  half width {width*1e3:.4f} meV; edge excess {excess:.3e} D0")
    print(f"  alpha for E_R = half width: {alpha_needed*1e3:.2f} meV nm")

# ---- Nonparabolic band: E (1 + E/gap) = a k^2 ----
def kane_energy(k):
    return 0.5 * gap * (np.sqrt(1 + 4 * a * k * k / gap) - 1)


k_kane = np.sqrt(e_fermi * (1 + e_fermi / gap) / a)
dk = 1e-4
speed = (kane_energy(k_kane + dk) - kane_energy(k_kane - dk)) / (2 * dk)
kane_change = k_kane / (np.pi * speed) / d0 - 1
assert abs(kane_change - 2 * e_fermi / gap) < 1e-5

# ---- Cubic spin term: splitting function f = alpha k - gamma k^3 ----
cubic_dos = 0.0
for s in (1, -1):
    k = brentq(lambda q: a * q * q + s * (alpha * q - gamma_cubic * q**3)
               - e_fermi, 0.1, 2.0, xtol=1e-15)
    cubic_dos += k / (2 * np.pi * (2 * a * k
                                  + s * (alpha - 3 * gamma_cubic * k * k)))
cubic_change = cubic_dos / d0 - 1
second_order = (-4 * alpha * gamma_cubic
                + 6 * gamma_cubic**2 * e_fermi / a) / (2 * a * a)
assert abs(cubic_change / second_order - 1) < 0.01

# ---- Second subband: fixed triangular well with the mean channel field ----
# In a real channel the electrons screen the field and flatten the well, so
# the second subband can lie much lower and hold many more electrons.
field = const.e * density * 1e18 / (2 * const.epsilon_0 * eps_r)   # V/m
slope = field * 1e-9                                               # eV/nm
zeros = -ai_zeros(2)[0]
subband_gap = (zeros[1] - zeros[0]) * (a * slope**2)**(1 / 3)


def grid_gap(dz):
    z = dz * np.arange(1, int(round(20 / dz)))
    energies = eigh_tridiagonal(2 * a / dz**2 + slope * z,
                                np.full(z.size - 1, -a / dz**2),
                                eigvals_only=True, select="i",
                                select_range=(0, 1))
    return energies[1] - energies[0]


coarse, fine = grid_gap(0.04), grid_gap(0.02)
assert abs(fine / subband_gap - 1) < 1e-3
second_share = d0 * thermal * np.log1p(
    np.exp((e_fermi - subband_gap) / thermal)) / density

bohr = const.physical_constants["Bohr radius"][0] * 1e9 * eps_r / mass_ratio
print("OTHER NEGLECTED EFFECTS")
print(f"nonparabolic rise of D, band bottom to Fermi energy = {100*kane_change:.3f} %")
print(f"cubic/linear spin term at k_F = "
      f"{100*gamma_cubic*k_mean**2/alpha:.2f} %")
print(f"cubic-term change of total D = {cubic_change:.3e} (relative)")
print(f"mean channel field = {field*1e-8:.4f} MV/cm")
print(f"second subband above first, fixed triangular well = {subband_gap*1e3:.2f} meV")
print(f"grid value {fine*1e3:.3f} meV; shift on halving mesh "
      f"{(fine-coarse)*1e3:.4f} meV")
print(f"second-subband share at 300 K, fixed triangular well = {100*second_share:.3f} %")
print(f"effective Bohr radius = {bohr:.4f} nm")
print(f"r_s at sheet density = {1/(np.sqrt(np.pi*density)*bohr):.3f}")
print(f"r_s at crossing density = {1/(np.sqrt(np.pi*n_cross)*bohr):.1f}")
print("ALL CHECKS PASSED")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 82, in <module>
    assert abs(slope_left - 0.5) < 1e-3 and abs(slope_right) < 1e-6
                                            ^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The program had a sign error: just below the crossing the density of states falls as the energy rises, so the slope of D/D0 per E_R is −0.5, but the assertion demanded +0.5. The physics and the finite difference were right; the traceback marks the second half of the combined assertion, but the first half was the faulty one. The expected value is now −0.5, and the two slopes are asserted separately so that any failure is located correctly. No tolerance or tested quantity changes.

Diff:

```diff
@@ -80,5 +80,7 @@
 slope_right = (dos_from_roots(2 * h, 1, 2) - dos_from_roots(h, 1, 2)) / h
 slope_left, slope_right = slope_left / d0_red, slope_right / d0_red
-assert abs(slope_left - 0.5) < 1e-3 and abs(slope_right) < 1e-6
+# The DOS falls with rising energy below the crossing: slope -1/2.
+assert abs(slope_left + 0.5) < 1e-3, slope_left
+assert abs(slope_right) < 1e-6, slope_right
 for e in (0.01, 0.3, 5.0, 80.0):
     assert abs(dos_from_roots(e, 1, 2) / d0_red - 1) < 1e-9
```

Output now:

```
INPUTS (rough typical GaN values)
mass = 0.2 m_e; alpha = 1.00 meV nm
sheet density = 1.00e+13 cm^-2
gap = 3.4 eV; relative permittivity = 10.0
cubic spin coefficient = 0.30 meV nm^3
MESH TESTS
largest window-count error = 0.068 %
filling ratio for 4x energy above bottom = 1.9998
slope of D/D0 per E_R: below -0.5001, above 0.0000
RASHBA SCALES
hbar^2/(2m) = 0.19050 eV nm^2
k_R = 2.62468e-03 nm^-1
E_R = 1.3123 micro-eV
D0 = 8.3546e+13 eV^-1 cm^-2
density at crossing n_c = 2.1928e+08 cm^-2
DOS FROM CONTOUR RADII
E/E_R = -0.99: D/D0 = 10.0000
E/E_R = -0.75: D/D0 = 2.0000
E/E_R = -0.50: D/D0 = 1.4142
E/E_R =  3.00: D/D0 = 1.0000
radii at E/E_R = -0.75: 0.5000, 1.5000 k_R
branch D/D0 at E/E_R = 3: upper 0.2500, lower 0.7500
OPERATING POINT (zero temperature, one subband assumed)
Fermi energy above crossing = 119.691 meV
Fermi radii: upper 0.79004, lower 0.79529 nm^-1
spin splitting at mean radius = 1.5853 meV
branch density difference / total = 0.6622 %
SMEARING
kT at 300 K = 25.852 meV; kT/E_R = 1.970e+04
temperature where kT = E_R: 15.229 mK
300 K: mobility 1500 cm2/Vs, lifetime 0.1706 ps
  half width 1.9295 meV; edge excess 2.165e-04 D0
  alpha for E_R = half width: 38.34 meV nm
cold: mobility 10000 cm2/Vs, lifetime 1.1371 ps
  half width 0.2894 meV; edge excess 1.443e-03 D0
  alpha for E_R = half width: 14.85 meV nm
OTHER NEGLECTED EFFECTS
nonparabolic rise of D, band bottom to Fermi energy = 7.041 %
cubic/linear spin term at k_F = 18.85 %
cubic-term change of total D = -1.186e-05 (relative)
mean channel field = 0.9048 MV/cm
second subband above first, fixed triangular well = 202.92 meV
grid value 202.911 meV; shift on halving mesh 0.0159 meV
second-subband share at 300 K, fixed triangular well = 0.847 %
effective Bohr radius = 2.6459 nm
r_s at sheet density = 0.674
r_s at crossing density = 144.0
ALL CHECKS PASSED
```
